# Angular Expansion of Spin-Orbit Torque in a Polycrystalline Bilayer: a program that tests the result

```python
"""
Result under test: for a film with all rotations about z and all vertical mirrors,
the torque linear in an in-plane field E is, with s = z x E and q = 1 - mz^2,
  tau = F(q) m x s + G(q) m x (z x m)(m.E) + D(q) m x (m x s) + H(q) (z x m)(m.E).
Through vector harmonics l = 3: F = F0 + F1 q, G = G0, D = D0 + D1 q, H = H0.
m: magnetization direction; tau: torque as a field, dm/dt = gamma tau, in mT.
Microscopic test case: one interface band pair with Rashba coupling and exchange,
  Hamiltonian = hbar^2 k^2/(2 m_e) + alpha (k x z).sigma + Delta m.sigma,
relaxing at rate Gamma/hbar. Energies in eV, lengths in nm inside the model.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

# ---------------- parameters (round, rough regime of a Pt/Co/oxide film) --------
ALPHA = 0.08          # eV nm
DELTA = 0.40          # eV, half the exchange splitting
MU = -0.10            # eV, chemical potential fixed by the metal reservoir
GAMMA = 0.10          # eV, hbar / relaxation time
TEMP = 300.0          # K
J_CURRENT = 1e11      # A/m^2
RESISTIVITY = 3e-7    # ohm m
MS = 1.1e6            # A/m
T_MAG = 0.6e-9        # m
T_HEAVY = 3e-9        # m
SPIN_HALL = 0.1       # rough effective spin Hall ratio, used only for sizing
BETA = 0.02           # eV nm, symmetry-breaking coupling of one grain
N_GRAINS = 100

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
KB = const.k / const.e                                   # eV/K
E_FIELD = J_CURRENT * RESISTIVITY                        # V/m
FORCE = E_FIELD * 1e-9                                   # eV/nm
TO_MT = const.e * 1e18 / (MS * T_MAG) * 1e3              # (eV/nm^2) -> mT

Z = np.array([0.0, 0.0, 1.0])
EX = np.array([1.0, 0.0, 0.0])
EY = np.array([0.0, 1.0, 0.0])
RASHBA = ALPHA * np.array([[0.0, 1.0], [-1.0, 0.0], [0.0, 0.0]])

# polar grid in k space
K_MAX, N_RAD, N_ANG = 7.0, 160, 72
x_gl, w_gl = np.polynomial.legendre.leggauss(N_RAD)
radius = 0.5 * K_MAX * (x_gl + 1)
angle = 2 * np.pi * np.arange(N_ANG) / N_ANG
K_GRID = np.stack([np.outer(radius, np.cos(angle)).ravel(),
                   np.outer(radius, np.sin(angle)).ravel()], axis=1)
K_WEIGHT = np.repeat(0.5 * K_MAX * w_gl * radius, N_ANG) / (2 * np.pi * N_ANG)


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def band_data(k, m, coupling, temp):
    h = k @ coupling.T + DELTA * m
    size = np.linalg.norm(h, axis=1)
    kinetic = KIN * np.sum(k**2, axis=1)
    f_up = expit(-(kinetic + size - MU) / (KB * temp))
    f_low = expit(-(kinetic - size - MU) / (KB * temp))
    return h, size, f_up, f_low


def spin_vector(k, m, coupling, axis, temp=TEMP):
    """Vector s in delta rho = ... + s.sigma, for unit force eE = 1 eV/nm."""
    h, size, f_up, f_low = band_data(k, m, coupling, temp)
    unit = h / size[:, None]
    dh = coupling[:, axis]
    dsize = unit @ dh
    dkin = 2 * KIN * k[:, axis]
    slope_up = -f_up * (1 - f_up) / (KB * temp)
    slope_low = -f_low * (1 - f_low) / (KB * temp)
    half = 0.5 * (f_up - f_low)
    dhalf = 0.5 * (slope_up * (dkin + dsize) - slope_low * (dkin - dsize))
    drive = (unit * dhalf[:, None]
             + (half / size)[:, None] * (dh - unit * dsize[:, None]))
    along = np.sum(h * drive, axis=1)[:, None]
    top = GAMMA * drive + 2 * np.cross(h, drive) + 4 * h * along / GAMMA
    return top / (GAMMA**2 + 4 * size**2)[:, None]


def torque(m, coupling=RASHBA, temp=TEMP):
    """3 x 2 matrix: torque in mT for the field along x and along y."""
    out = np.zeros((3, 2))
    for axis in range(2):
        density = 2 * FORCE * (K_WEIGHT @ spin_vector(K_GRID, m, coupling, axis, temp))
        out[:, axis] = TO_MT * DELTA * np.cross(m, density)
    return out


def four_terms(m, e):
    s = np.cross(Z, e)
    v1 = np.cross(m, s)
    return [v1, np.cross(m, v1), np.cross(m, np.cross(Z, m)) * (m @ e),
            np.cross(Z, m) * (m @ e)]


def local_components(matrix, theta):
    """a, b, c, d at azimuth zero from the 3 x 2 torque matrix."""
    e_theta = np.array([np.cos(theta), 0.0, -np.sin(theta)])
    return np.array([e_theta @ matrix[:, 0], e_theta @ matrix[:, 1],
                     matrix[1, 0], matrix[1, 1]])


def four_functions(torque_fn, theta):
    a, b, c, d = local_components(torque_fn(direction(theta, 0.0)), theta)
    q = np.sin(theta)**2
    f_val = -d / np.cos(theta)
    d_val = b / np.cos(theta)
    return np.array([f_val, d_val, (-a - f_val) / q, (c + d_val) / q])


def mismatch(torque_fn, theta):
    """Worst relative error when one azimuth is used to predict other directions."""
    coef = four_functions(torque_fn, theta)
    worst = 0.0
    for th, ph in [(theta, 0.7), (theta, 2.9), (np.pi - theta, 0.4), (np.pi - theta, 4.4)]:
        m = direction(th, ph)
        actual = torque_fn(m)
        formula = np.stack([sum(c * v for c, v in zip(coef, four_terms(m, e)))
                            for e in (EX, EY)], axis=1)
        worst = max(worst, np.linalg.norm(actual - formula) / np.linalg.norm(actual))
    return worst


# ---------------- test: spin response against a direct density-matrix solution --
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)


def hamiltonian(k, m):
    h = RASHBA @ k + DELTA * m
    return KIN * (k @ k) * np.eye(2) + np.einsum('i,ijk->jk', h, SIGMA)


def equilibrium(k, m):
    energy, vec = np.linalg.eigh(hamiltonian(k, m))
    return (vec * expit(-(energy - MU) / (KB * TEMP))) @ vec.conj().T


m_test = direction(0.9, 0.5)
for k_test in (np.array([2.5, 1.2]), np.array([-1.0, 2.6])):
    for axis in range(2):
        step = np.zeros(2)
        step[axis] = 1e-4
        source = (equilibrium(k_test + step, m_test)
                  - equilibrium(k_test - step, m_test)) / 2e-4
        ham = hamiltonian(k_test, m_test)
        liouville = (1j * (np.kron(ham, np.eye(2)) - np.kron(np.eye(2), ham.T))
                     + GAMMA * np.eye(4))
        delta_rho = np.linalg.solve(liouville, source.ravel()).reshape(2, 2)
        direct = np.array([0.5 * np.trace(p @ delta_rho).real for p in SIGMA])
        closed = spin_vector(k_test[None, :], m_test, RASHBA, axis)[0]
        assert np.linalg.norm(direct - closed) < 1e-4 * np.linalg.norm(direct)

# ---------------- test: count of allowed fields by linear algebra ---------------
HARMONICS = {
    1: [lambda v: v[0], lambda v: v[1], lambda v: v[2]],
    2: [lambda v: v[0] * v[1], lambda v: v[1] * v[2], lambda v: v[0] * v[2],
        lambda v: v[0]**2 - v[1]**2, lambda v: 3 * v[2]**2 - 1],
    3: [lambda v: v[2] * (5 * v[2]**2 - 3), lambda v: v[0] * (5 * v[2]**2 - 1),
        lambda v: v[1] * (5 * v[2]**2 - 1), lambda v: v[2] * (v[0]**2 - v[1]**2),
        lambda v: v[0] * v[1] * v[2], lambda v: v[0] * (v[0]**2 - 3 * v[1]**2),
        lambda v: v[1] * (3 * v[0]**2 - v[1]**2)]}


def sphere_gradient(func, m):
    eps = 1e-4
    g = np.array([(func(m + eps * u) - func(m - eps * u)) / (2 * eps) for u in np.eye(3)])
    return g - m * (m @ g)


def all_fields(m, e, l_max):
    cols = []
    for l in range(1, l_max + 1):
        for func in HARMONICS[l]:
            g = sphere_gradient(func, m)
            for part in (g, np.cross(m, g)):
                cols += [e[0] * part, e[1] * part]
    return np.array(cols).T


rng = np.random.default_rng(4)
samples = []
for _ in range(40):
    v = rng.normal(size=3)
    samples.append((v / np.linalg.norm(v), np.append(rng.normal(size=2), 0.0)))
c1, s1 = np.cos(1.0), np.sin(1.0)
generators = [np.array([[c1, -s1, 0], [s1, c1, 0], [0, 0, 1.0]]), np.diag([-1.0, 1.0, 1.0])]
allowed_count = []
for l_max in (1, 2, 3):
    rows = []
    for m, e in samples:
        here = all_fields(m, e, l_max)
        for r in generators:
            axial = np.linalg.det(r) * r
            rows.append(axial.T @ all_fields(axial @ m, r @ e, l_max) - here)
    _, sing, vh = np.linalg.svd(np.vstack(rows), full_matrices=False)
    allowed_count.append(int(np.sum(sing < 1e-5 * sing[0])))
null_vectors = vh[sing < 1e-5 * sing[0]].T
assert allowed_count == [2, 4, 6]
values = np.vstack([all_fields(m, e, 3) for m, e in samples]) @ null_vectors


def six_terms(m, e):
    v1, v2, v3, v4 = four_terms(m, e)
    q = 1 - m[2]**2
    return np.array([v1, q * v1, v3, v2, q * v2, v4]).T


six_values = np.vstack([six_terms(m, e) for m, e in samples])
assert np.linalg.matrix_rank(six_values, tol=1e-5) == 6
assert np.linalg.matrix_rank(np.hstack([values, six_values]), tol=1e-5) == 6

# ---------------- test: harmonic torques written in the four terms --------------
SCALARS = [lambda m, e: m @ np.cross(Z, e),
           lambda m, e: m[2] * (m @ e),
           lambda m, e: (m @ np.cross(Z, e)) * (5 * m[2]**2 - 1)]


def harmonic_pair(l, m, e):
    g = sphere_gradient(lambda v: SCALARS[l - 1](v, e), m)
    return g, np.cross(m, g)


for m, e in samples[:10]:
    v1, v2, v3, v4 = four_terms(m, e)
    w = 4 - 15 * (1 - m[2]**2)
    expected = [(-v2, v1), (-v1 + 2 * v3, -v2 - 2 * v4),
                (-w * v2 + 10 * v4, w * v1 + 10 * v3)]
    for l in (1, 2, 3):
        for found, wanted in zip(harmonic_pair(l, m, e), expected[l - 1]):
            assert np.allclose(found, wanted, atol=1e-6)

# ---------------- tests: the microscopic torque obeys the four-term form --------
errors = [mismatch(torque, th) for th in (0.6, 1.1)]
assert max(errors) < 1e-6

GRAIN = BETA * np.array([[1.0, 0.0], [0.0, -1.0]])
RADIAL = BETA * np.array([[1.0, 0.0], [0.0, 1.0], [0.0, 0.0]])


def grain_coupling(chi):
    r = np.array([[np.cos(chi), -np.sin(chi)], [np.sin(chi), np.cos(chi)]])
    return RASHBA + np.vstack([r @ GRAIN @ r.T, np.zeros(2)])


def grain_average(m):
    return np.mean([torque(m, grain_coupling(np.pi * j / 12)) for j in range(12)], axis=0)


err_grain = mismatch(lambda m: torque(m, grain_coupling(0.0)), 0.9)
err_chiral = mismatch(lambda m: torque(m, RASHBA + RADIAL), 0.9)
err_average = mismatch(grain_average, 0.9)
assert err_grain > 0.01 and err_chiral > 0.01
assert err_average < 1e-5

near, nearer = four_functions(torque, 0.08), four_functions(torque, 0.04)
assert abs(near[2] - nearer[2]) < 0.02 * (abs(near[0]) + abs(near[2]))
assert abs(near[3] - nearer[3]) < 0.02 * (abs(near[1]) + abs(near[3]))
zero_torque = np.linalg.norm(torque(EY)[:, 0])
assert zero_torque < 1e-8 * np.linalg.norm(torque(Z))

# ---------------- harmonic amplitudes and six coefficients ----------------------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(16)
theta_nodes = np.arccos(cos_nodes)
root_w = np.sqrt(cos_weights)[:, None]


def tabulate(matrix_fn):
    return root_w * np.array([local_components(matrix_fn(direction(t, 0.0)), t)
                              for t in theta_nodes])


def harmonic_table(l, which):
    return tabulate(lambda m: np.stack([harmonic_pair(l, m, e)[which]
                                        for e in (EX, EY)], axis=1))


TABLES = {(l, w): harmonic_table(l, w) for l in (1, 2, 3) for w in (0, 1)}


def amplitudes(data):
    return {key: np.sum(data * t) / np.sum(t * t) for key, t in TABLES.items()}


def to_six(amp):
    p1, p2, p3 = (amp[(l, 0)] for l in (1, 2, 3))
    r1, r2, r3 = (amp[(l, 1)] for l in (1, 2, 3))
    return np.array([r1 - p2 + 4 * r3, -15 * r3, 2 * p2 + 10 * r3,
                     -p1 - r2 - 4 * p3, 15 * p3, -2 * r2 + 10 * p3])


data = tabulate(torque)
amp = amplitudes(data)
six = to_six(amp)
design = np.stack([tabulate(lambda m, i=i: np.stack(
    [six_terms(m, e)[:, i] for e in (EX, EY)], axis=1)).ravel() for i in range(6)], axis=1)
fitted = np.linalg.lstsq(design, data.ravel(), rcond=None)[0]
assert np.allclose(six, fitted, atol=1e-5 * np.max(np.abs(six)))

residual = []
for l_max in (1, 2, 3):
    rest = data - sum(amp[k] * t for k, t in TABLES.items() if k[0] <= l_max)
    residual.append([np.linalg.norm(rest[:, c]) / np.linalg.norm(data[:, c])
                     for c in ([0, 3], [1, 2])])

six_hot = to_six(amplitudes(tabulate(lambda m: torque(m, RASHBA, 400.0))))

m_case = direction(np.radians(60), np.radians(30))
tau_full = torque(m_case)[:, 0]
tau_six = six_terms(m_case, EX) @ six
tau_std = amp[(1, 0)] * harmonic_pair(1, m_case, EX)[0] \
    + amp[(1, 1)] * harmonic_pair(1, m_case, EX)[1]

_, _, occ_up, occ_low = band_data(K_GRID, Z, RASHBA, TEMP)
density = K_WEIGHT @ (occ_up + occ_low)
k_fermi = np.sqrt(4 * np.pi * density)
oersted = const.mu_0 * J_CURRENT * T_HEAVY / 2 * 1e3
hall_field = const.hbar * SPIN_HALL * J_CURRENT / (2 * const.e * MS * T_MAG) * 1e3

# ---------------- output --------------------------------------------------------
print(f"Rashba alpha {ALPHA} eV nm, Delta {DELTA} eV, mu {MU} eV, Gamma {GAMMA} eV")
print(f"Temperature {TEMP:.0f} K, carrier mass 1 m_e")
print(f"Current density {J_CURRENT*1e-4:.1e} A/cm2, resistivity {RESISTIVITY*1e8:.0f} uohm cm")
print(f"Electric field {E_FIELD*1e-5:.3f} kV/cm")
print(f"Ms {MS*1e-3:.0f} emu/cm3, magnet {T_MAG*1e9:.1f} nm, heavy metal {T_HEAVY*1e9:.1f} nm")
print(f"Carrier density at m=z {density*1e14:.3e} cm^-2")
print(f"Upper-band share of carriers {K_WEIGHT @ occ_up / density:.1e}")
print("Allowed fields through l=1,2,3:", *allowed_count)
print(f"Four-term prediction, worst relative error {max(errors):.1e}")
print(f"Symmetry-breaking coupling {BETA} eV nm:")
print(f"  single grain, relative error {err_grain:.4f}")
print(f"  chiral film, relative error {err_chiral:.4f}")
print(f"  average over 12 grain angles, relative error {err_average:.1e}")
print(f"Torque at m=y, E along x: {zero_torque:.1e} mT")
print("theta(deg)   F(mT)    G(mT)    D(mT)    H(mT)")
for deg in (5, 30, 45, 60, 85):
    f_v, d_v, g_v, h_v = four_functions(torque, np.radians(deg))
    print(f"{deg:6d}   {f_v:8.4f} {g_v:8.4f} {d_v:8.4f} {h_v:8.4f}")
print("Harmonic amplitudes (mT): gradient, m x gradient")
for l in (1, 2, 3):
    print(f"  l={l}: {amp[(l, 0)]:9.5f} {amp[(l, 1)]:9.5f}")
print("Six coefficients at 300 K and 400 K (mT)")
for name, cold, hot in zip(("F0", "F1", "G0", "D0", "D1", "H0"), six, six_hot):
    print(f"  {name}: {cold:9.4f} {hot:9.4f}")
print(f"F0 in Gaussian units {six[0]*10:.3f} Oe")
print("Relative rms residual: m-odd, m-even")
for l, (odd, even) in zip((1, 2, 3), residual):
    print(f"  through l={l}: {odd:.5f} {even:.5f}")
print("Torque at theta=60, phi=30 deg, E along x (mT): x, y, z")
for name, vec in (("full model", tau_full), ("six terms", tau_six), ("l=1 only", tau_std)):
    print(f"  {name}: {vec[0]:8.4f} {vec[1]:8.4f} {vec[2]:8.4f}")
print(f"Neglected: spin Hall field for rough ratio {SPIN_HALL}: {hall_field:.2f} mT")
print(f"Neglected: Oersted field {oersted:.3f} mT")
print(f"Neglected: single-grain prediction error over square root of {N_GRAINS} grains: {err_grain/np.sqrt(N_GRAINS):.4f} relative")
print(f"Neglected: drift shift over Fermi wave number {FORCE/GAMMA/k_fermi:.1e}")
print(f"Neglected: level broadening Gamma/(2 Delta) {GAMMA/(2*DELTA):.3f}")
print("success")
```

Output:

```
Rashba alpha 0.08 eV nm, Delta 0.4 eV, mu -0.1 eV, Gamma 0.1 eV
Temperature 300 K, carrier mass 1 m_e
Current density 1.0e+07 A/cm2, resistivity 30 uohm cm
Electric field 0.300 kV/cm
Ms 1100 emu/cm3, magnet 0.6 nm, heavy metal 3.0 nm
Carrier density at m=z 7.759e+13 cm^-2
Upper-band share of carriers 2.3e-10
Allowed fields through l=1,2,3: 2 4 6
Four-term prediction, worst relative error 6.2e-15
Symmetry-breaking coupling 0.02 eV nm:
  single grain, relative error 0.3722
  chiral film, relative error 0.4851
  average over 12 grain angles, relative error 2.7e-15
Torque at m=y, E along x: 1.4e-17 mT
theta(deg)   F(mT)    G(mT)    D(mT)    H(mT)
     5    -3.7737   0.1886   0.4325   0.0203
    30    -3.7601   0.1762   0.4358   0.0187
    45    -3.7433   0.1631   0.4379   0.0170
    60    -3.7241   0.1500   0.4389   0.0154
    85    -3.7036   0.1377   0.4390   0.0139
Harmonic amplitudes (mT): gradient, m x gradient
  l=1:  -0.43008  -3.66030
  l=2:   0.09457  -0.00529
  l=3:   0.00054  -0.00391
Six coefficients at 300 K and 400 K (mT)
  F0:   -3.7705   -3.7620
  F1:    0.0586    0.0417
  G0:    0.1501    0.1608
  D0:    0.4332    0.4315
  D1:    0.0081    0.0122
  H0:    0.0160    0.0177
F0 in Gaussian units -37.705 Oe
Relative rms residual: m-odd, m-even
  through l=1: 0.02022 0.01011
  through l=2: 0.00292 0.00340
  through l=3: 0.00085 0.00083
Torque at theta=60, phi=30 deg, E along x (mT): x, y, z
  full model:   1.9574  -0.3724  -2.6136
  six terms:   1.9585  -0.3723  -2.6154
  l=1 only:   1.9698  -0.3494  -2.6521
Neglected: spin Hall field for rough ratio 0.1: 4.99 mT
Neglected: Oersted field 0.188 mT
Neglected: single-grain prediction error over square root of 100 grains: 0.0372 relative
Neglected: drift shift over Fermi wave number 9.6e-05
Neglected: level broadening Gamma/(2 Delta) 0.125
success
```
